# Outside-Block Gaps and Buffer Bands in Plane-Wave Eigensolvers: verification in Python

```python
"""
Result under test: in a block eigensolver with m vectors, band n converges at a
rate set by g = lambda_(m+1) - lambda_n, the distance to the first level outside
the block. Buffer bands help strongly once they pass a near-degenerate cluster.

Symbols (hartree atomic units)
  H = T + V    plane-wave Hamiltonian at k = 0, V = -2 sum_i v_i cos(2 pi x_i/L)
  lam, U       reference eigenvalues and eigenvectors from full diagonalization
  n, m         wanted band (counted from 1) and number of vectors in the block
  K            preconditioner 1/(T + c)
  mu           smallest eigenvalue of Q K Q (H - lambda_n), where Q projects on
               the levels outside the block; vector error factor is 1 - mu
  gain         Chebyshev filter amplification of band n against outside levels
"""
import itertools
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
L = 8.0
v = np.array([0.16, 0.15, 0.14])
c = 1.5
n = 2
degree = 8
buffers = [0, 1, 2, 5]
v_max = 2 * v.sum()
v_min = -v_max


def build(max_square):
    """Kinetic energies and Hamiltonian for integer vectors |n|^2 <= max_square."""
    top = int(np.sqrt(max_square))
    idx = np.array([q for q in itertools.product(range(-top, top + 1), repeat=3)
                    if sum(s * s for s in q) <= max_square])
    kinetic = 0.5 * (2 * np.pi / L) ** 2 * (idx ** 2).sum(axis=1)
    diff = np.abs(idx[:, None, :] - idx[None, :, :])
    neighbour = diff.sum(axis=2) == 1
    ham = np.diag(kinetic)
    for axis in range(3):
        ham -= v[axis] * (neighbour & (diff[:, :, axis] == 1))
    return kinetic, ham


def rayleigh_ritz(ham, block):
    basis, _ = np.linalg.qr(block)
    theta, rot = np.linalg.eigh(basis.T @ (ham @ basis))
    return theta, basis @ rot


def error_spectrum(kinetic, lam, U, m, band):
    """Eigenvalues of Q K Q (H - lambda_band) on the levels outside the block."""
    outside = U[:, m:]
    root = np.sqrt(lam[m:] - lam[band - 1])
    k_out = outside.T @ (outside / (kinetic + c)[:, None])
    return np.linalg.eigvalsh(root[:, None] * k_out * root[None, :])


def cheb_gain(lam, m, upper):
    gamma = (lam[m] - lam[n - 1]) / (upper - lam[m])
    return gamma, np.cosh(degree * np.arccosh(1 + 2 * gamma))


def cheb_apply(ham, block, lower, upper):
    centre, half = (upper + lower) / 2, (upper - lower) / 2
    old, new = block, (ham @ block - centre * block) / half
    for _ in range(degree - 1):
        old, new = new, 2 * (ham @ new - centre * new) / half - old
    return new


def decay_factor(history):
    """Mean error factor per iteration while the error falls from 1e-8 to 1e-10."""
    h = np.array(history)
    first = int(np.argmax(h < 1e-8))
    last = int(np.argmax(h < 1e-10))
    return (h[last] / h[first]) ** (1.0 / (last - first))


T, H = build(16)
lam, U = np.linalg.eigh(H)
N = len(lam)
upper = T.max() + v_max
assert lam[-1] < upper

# The separable potential lets sums of one-dimensional levels identify the states.
line = np.arange(-7, 8)
levels_1d = []
for strength in v:
    h1 = np.diag(0.5 * (2 * np.pi / L * line) ** 2)
    h1 -= strength * (np.eye(15, k=1) + np.eye(15, k=-1))
    levels_1d.append(np.linalg.eigvalsh(h1))
sums = np.sort([a + b + d for a, b, d in itertools.product(*levels_1d)])
assert np.max(np.abs(sums[:8] - lam[:8])) < 1e-3
ground = sum(e[0] for e in levels_1d)
single = np.sort([ground + e[1] - e[0] for e in levels_1d])
assert np.max(np.abs(single - lam[1:4])) < 1e-3

print(f"cell side = {L:.1f} bohr; plane waves = {N}")
print("v_x, v_y, v_z =", ", ".join(f"{s:.2f}" for s in v), "hartree")
print(f"largest kinetic energy = {T.max():.4f} hartree")
print(f"V_max = {v_max:.2f} hartree; c = {c:.2f} hartree")
for i in range(8):
    print(f"level {i + 1} = {lam[i]:.5f} hartree")
edge = lam[2] - lam[1]
print(f"edge gap level 3 - level 2 = {edge:.5f} hartree = {edge * HARTREE_EV:.3f} eV")

# The unit step is stable when this bound on the largest eigenvalue equals one.
mu_top_bound = max(1.0, (v_max - lam[0]) / c)
assert mu_top_bound == 1.0
print(f"(V_max - level 1)/c = {(v_max - lam[0]) / c:.4f}")

rng = np.random.default_rng(7)
start = rng.standard_normal((N, n + max(buffers))) / (1 + T)[:, None]

rows_bound, rows_run, rows_last, rows_cheb = [], [], [], []
steps_needed, work_needed = {}, {}
for extra in buffers:
    m = n + extra
    gap = lam[m] - lam[n - 1]
    inside, outside = U[:, :m], U[:, m:]

    # Two-sided bound on the slowest error mode of the preconditioned iteration.
    spectrum = error_spectrum(T, lam, U, m, n)
    mu = spectrum[0]
    low, high = gap / (lam[m] - v_min + c), gap / c
    assert low <= mu <= high
    assert spectrum[-1] <= mu_top_bound + 1e-12
    rows_bound.append(f"{extra:2d} {gap:9.5f} {low:9.5f} {mu:9.5f} {high:9.5f}")

    # Run the nonlinear preconditioned block iteration and measure its decay.
    theta, X = rayleigh_ritz(H, start[:, :m])
    wanted, last_band, reached = [], [], None
    for step in range(1, 25001):
        X = X - (H @ X - X * theta) / (T + c)[:, None]
        theta, X = rayleigh_ritz(H, X)
        amplitude = np.linalg.norm(X - inside @ (inside.T @ X), axis=0)
        wanted.append(amplitude[n - 1])
        last_band.append(amplitude[m - 1])
        if reached is None and theta[n - 1] - lam[n - 1] < 1e-6:
            reached = step
        if wanted[-1] < 1e-10 and last_band[-1] < 1e-10:
            break
    assert wanted[-1] < 1e-10 and last_band[-1] < 1e-10 and reached is not None
    seen = decay_factor(wanted)
    seen_last = decay_factor(last_band)
    mu_last = error_spectrum(T, lam, U, m, m)[0]
    # Closely spaced outside levels leave a few percent of faster decay in the window.
    assert abs(np.log(seen) / np.log(1 - mu) - 1) < 0.05
    assert abs(np.log(seen_last) / np.log(1 - mu_last) - 1) < 0.05
    steps_needed[extra], work_needed[extra] = reached, reached * m
    rows_run.append(f"{extra:2d} {1 - mu:9.5f} {seen:9.5f} {reached:6d} {reached * m:7d}")
    rows_last.append(f"{extra:2d} {m:3d} {1 - mu_last:9.5f} {seen_last:9.5f}")

    # Chebyshev filter: vector bound, Ritz-value bound, quadratic energy error, rate.
    gamma, gain = cheb_gain(lam, m, upper)
    assert abs(np.arccosh(1 + 2 * gamma) / (2 * np.sqrt(gamma)) - 1) < 0.02
    X = start[:, :m].copy()
    R0 = (outside.T @ X) @ np.linalg.inv(inside.T @ X)
    total = int(np.ceil(np.log(1e10) / np.log(gain)))
    middle = int(0.45 * total)
    for t in range(1, total + 1):
        theta, X = rayleigh_ritz(H, cheb_apply(H, X, lam[m], upper))
        R = (outside.T @ X) @ np.linalg.inv(inside.T @ X)
        r = R[:, n - 1]
        size = np.linalg.norm(r)
        assert size <= gain ** (-t) * np.linalg.norm(R0[:, n - 1]) + 1e-12
        error = theta[n - 1] - lam[n - 1]
        bound = (lam[-1] - lam[n - 1]) * gain ** (-2 * t) * np.sum(R0[:, :n] ** 2)
        assert -1e-12 < error <= bound + 1e-12
        if t == middle:
            size_middle = size
            quadratic = np.sum((lam[m:] - lam[n - 1]) * r ** 2)
            # Higher-order terms and rounding of the small energy error remain.
            assert abs(error / quadratic - 1) < 0.03
    rate = (size / size_middle) ** (1.0 / (total - middle))
    # Several outside levels have nearly the same filter value over few steps.
    assert abs(np.log(rate) / np.log(1 / gain) - 1) < 0.10
    rows_cheb.append(f"{extra:2d} {gamma:9.6f} {1 / gain:9.5f} {rate:9.5f}")

# From this start, passing the whole cluster saves iterations and total H-products;
# the counts depend on the start, and the saving in products is not guaranteed.
assert steps_needed[1] > 2 * steps_needed[2]
assert work_needed[0] > work_needed[2] and work_needed[1] > work_needed[2]

print("Band 2: buffers, gap (hartree), lower bound, mu, upper bound")
print("\n".join(rows_bound))
print("Preconditioned, band 2: buffers, error factor predicted, measured,")
print("  iterations to 1e-6 hartree, H-products on single vectors")
print("\n".join(rows_run))
print("Last band of block: buffers, band, factor predicted, measured")
print("\n".join(rows_last))
print(f"Chebyshev degree {degree}, band 2: buffers, gamma, factor predicted, measured")
print("\n".join(rows_cheb))

# A larger cutoff widens the spectrum but should leave the preconditioned rate alone.
print("Two buffers: plane waves, cutoff (hartree), mu, Chebyshev factor")
mu_cut, gain_cut = [], []
for max_square in (9, 16, 25):
    T2, H2 = build(max_square)
    lam2, U2 = np.linalg.eigh(H2)
    mu_cut.append(error_spectrum(T2, lam2, U2, n + 2, n)[0])
    gain_cut.append(cheb_gain(lam2, n + 2, T2.max() + v_max)[1])
    print(f"{len(T2):4d} {T2.max():8.4f} {mu_cut[-1]:9.5f} {1 / gain_cut[-1]:9.5f}")
assert max(mu_cut) / min(mu_cut) < 1.02
assert gain_cut[0] > gain_cut[1] > gain_cut[2]

print("every check passed")
```

Printed output:

```
cell side = 8.0 bohr; plane waves = 257
v_x, v_y, v_z = 0.16, 0.15, 0.14 hartree
largest kinetic energy = 4.9348 hartree
V_max = 0.90 hartree; c = 1.50 hartree
level 1 = -0.33515 hartree
level 2 = 0.05206 hartree
level 3 = 0.06095 hartree
level 4 = 0.06998 hartree
level 5 = 0.15101 hartree
level 6 = 0.17162 hartree
level 7 = 0.19265 hartree
level 8 = 0.44815 hartree
edge gap level 3 - level 2 = 0.00890 hartree = 0.242 eV
(V_max - level 1)/c = 0.8234
Band 2: buffers, gap (hartree), lower bound, mu, upper bound
 0   0.00890   0.00362   0.00451   0.00593
 1   0.01793   0.00726   0.00910   0.01195
 2   0.09895   0.03879   0.05191   0.06597
 5   0.39610   0.13907   0.17594   0.26407
Preconditioned, band 2: buffers, error factor predicted, measured,
  iterations to 1e-6 hartree, H-products on single vectors
 0   0.99549   0.99549   1045    2090
 1   0.99090   0.99090    292     876
 2   0.94809   0.94807    114     456
 5   0.82406   0.82109     34     238
Last band of block: buffers, band, factor predicted, measured
 0   2   0.99549   0.99549
 1   3   0.99542   0.99542
 2   4   0.95747   0.95745
 5   7   0.88620   0.88426
Chebyshev degree 8, band 2: buffers, gamma, factor predicted, measured
 0  0.001541   0.83078   0.82924
 1  0.003110   0.70190   0.69639
 2  0.017410   0.24011   0.23618
 5  0.073533   0.02748   0.02493
Two buffers: plane waves, cutoff (hartree), mu, Chebyshev factor
 123   2.7758   0.05192   0.13806
 257   4.9348   0.05191   0.24011
 515   7.7106   0.05191   0.34470
every check passed
```
